# Debugging a numerical check: Disordered local moments and exchange

```python
# Disordered local moments (DLM), rigid-moment limit.
# Under test: chi(q) = mu^2/(3kT - S(q)); 3kT_MF = S(Q), Q = argmax S;
# Onsager: chi = mu^2/(3kT - S + Lam), <chi>_q = mu^2/3kT, 1/(3kT_O) = <1/(S(Q)-S(q))>_q;
# CPA kernel S(q) = -2T sum_n (Delta/D)^2 P'/(g^4 + Delta^2 P'/(3D^2)),
# w = z - A, D = w^2 - Delta^2, g = w/D, P = <tau(k)tau(k+q)>_k, P' = P - g^2.
# Model: H = -t (nearest neighbours) - Delta e_i.sigma; z = i omega_n + muc; A = CPA cavity
# function; m_i = <e_i>; S_ij = -d2<Omega>/dm_i dm_j. Energies and T in eV, moments in mu_B.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import expit, i0e

kB = physical_constants["Boltzmann constant in eV/K"][0]
pi = np.pi
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
fermi = lambda x, T: expit(-x / T)

def ctrans(x, C, d):  # cosine transform over axes 1..d
    for _ in range(d):
        x = np.tensordot(x, C, axes=([1], [1]))
    return x

def dlm(L, d, t, Delta, muc, T, nf, kappa=1 / 3):
    """Derived formulas on the irreducible grid k = 2 pi j/L, j = 0..L/2 (kappa=-1: Ising)."""
    R = np.arange(L // 2 + 1); wR = np.full(R.size, 2.0); wR[[0, -1]] = 1.0
    cs = np.cos(2 * pi * np.outer(R, R) / L); CR = cs * wR; Ck = CR / L
    eps = -2 * t * sum(np.meshgrid(*[cs[1]] * d, indexing="ij"))
    wk = np.prod(np.meshgrid(*[wR / L] * d, indexing="ij"), axis=0)
    eu, inv = np.unique(np.round(eps.ravel(), 12), return_inverse=True)
    wu = np.bincount(inv.ravel(), wk.ravel())
    z = 1j * pi * T * (2 * np.arange(nf) + 1) + muc
    A = np.zeros(nf, complex); act = np.arange(nf)
    for _ in range(5000):
        w = z[act] - A[act]; mc = (w * w - Delta**2) / w + A[act]
        An = mc - 1 / ((1 / (mc[:, None] - eu)) @ wu)
        moving = abs(An - A[act]) > 1e-13
        A[act] = An; act = act[moving]
        if act.size == 0:
            break
    assert act.size == 0
    w = z - A; D = w * w - Delta**2; g = w / D; D0 = z * z - Delta**2
    ex = (slice(None),) + (None,) * d
    P = ctrans(ctrans(1 / ((1 / g + A)[ex] - eps), Ck, d)**2, CR, d)
    Pp = P - (g * g)[ex]
    den = (g**4)[ex] + kappa * (Delta**2 / D**2)[ex] * Pp
    S = -4 * T * np.real(((Delta / D)**2)[ex] * Pp / den).sum(0)
    vert = (g * g)[ex] * P / den
    Mq = -4 * T * np.real((Delta / D)[ex] * vert).sum(0)
    chiP = -4 * T * np.real(((w * w - kappa * Delta**2) / D**2)[ex] * vert).sum(0)
    mu_raw = -4 * T * np.real(Delta / D).sum()
    fa, fb = fermi(-Delta - muc, T), fermi(Delta - muc, T)  # atomic reference sums the tail
    mu = fa - fb + mu_raw + 4 * T * np.real(Delta / D0).sum()
    n = fa + fb + 4 * T * np.real(g - z / D0).sum()
    return dict(S=S, SR=ctrans(S[None], Ck, d)[0], Mq=Mq, chiP=chiP, mu_raw=mu_raw,
                mu=mu, n=n, R=R, wR=wR)

def sphere(nt, nphi):
    x, wx = np.polynomial.legendre.leggauss(nt)
    ph = 2 * pi * (np.arange(nphi) + 0.5) / nphi; s = np.sqrt(1 - x * x)
    e = np.stack([np.outer(s, np.cos(ph)), np.outer(s, np.sin(ph)), np.outer(x, 0 * ph + 1)], -1)
    return e.reshape(-1, 3), np.repeat(wx / (2 * nphi), nphi)

def inv2(M):
    det = M[..., 0, 0] * M[..., 1, 1] - M[..., 0, 1] * M[..., 1, 0]
    out = np.empty_like(M)
    out[..., 0, 0] = M[..., 1, 1]; out[..., 1, 1] = M[..., 0, 0]
    out[..., 0, 1] = -M[..., 0, 1]; out[..., 1, 0] = -M[..., 1, 0]
    return out / det[..., None, None], det

def hop(N, t):
    H = -t * (np.roll(np.eye(N), 1, 0) + np.roll(np.eye(N), -1, 0))
    return np.kron(H, np.eye(2)).astype(complex)

E, WE = sphere(6, 8)
N, TEL, NF = 6, 0.06, 12  # ring; both sides of each ring test use the same truncated sum

def ring(t, Delta, muc, lam, Tor=None, zee=None, bel=None):
    """Nonlinear site-dependent CPA. Weights exp(lam.e), or, if Tor is given, self-consistent
    exp[(-Omega_i(e)+zee.e)/Tor]; bel is a Zeeman energy acting on the electrons."""
    z = 1j * pi * TEL * (2 * np.arange(NF) + 1) + muc
    ms = z[:, None, None, None, None] * np.eye(2) + Delta * np.einsum("pa,abc->pbc", E, sig)
    if bel is not None:
        ms = ms + np.einsum("ia,abc->ibc", bel, sig)[None, :, None]
    A = np.zeros((NF, N, 2, 2), complex); lw = lam @ E.T; H = hop(N, t)
    for _ in range(4000):
        Pw = WE * np.exp(lw); Pw /= Pw.sum(1, keepdims=True)
        Ki, dK = inv2(ms - A[:, :, None])
        g = np.einsum("ip,fipab->fiab", Pw, Ki); gi, dg = inv2(g); mc = gi + A
        M = np.tile(-H, (NF, 1, 1))
        for i in range(N):
            M[:, 2 * i:2 * i + 2, 2 * i:2 * i + 2] += mc[:, i]
        tau = np.linalg.inv(M)
        tii = np.stack([tau[:, 2 * i:2 * i + 2, 2 * i:2 * i + 2] for i in range(N)], 1)
        An = mc - inv2(tii)[0]; err = abs(An - A).max(); A = An
        lnK = np.log(abs(dK)).sum(0)
        if Tor is not None:
            new = (2 * TEL * lnK + (0 if zee is None else zee @ E.T)) / Tor
            new = new - new.mean(1, keepdims=True)
            err = max(err, abs(new - lw).max()); lw = 0.5 * (lw + new)
        if err < 1e-12:
            break
    assert err < 1e-12
    Om = -2 * TEL * (np.linalg.slogdet(M)[1].sum() + np.log(abs(dg)).sum() + (Pw * lnK).sum())
    return Om, Pw @ E, 2 * TEL * np.real(np.einsum("abc,ficb->ia", sig, tii))

# entropy of a weakly polarised site: -(3/2) m^2
p = np.exp(0.02 * E[:, 0]); p /= WE @ p; m1 = WE @ (p * E[:, 0])
assert abs((WE @ (p * np.log(p))) / (1.5 * m1**2) - 1) < 1e-3

# ring: S(q), chi(q), moment, and response with the field on the electrons
t, Delta = 0.25, 1.5
F = dlm(N, 1, t, Delta, -1.5, TEL, NF); FI = dlm(N, 1, t, Delta, -1.5, TEL, NF, kappa=-1.0)
zero = np.zeros((N, 3)); Om0 = ring(t, Delta, -1.5, zero)[0]
scale = abs(F["S"]).max(); Tor = 0.6 * scale; eS = eI = eC = eF = 0.0
for j in range(N // 2 + 1):
    a = 2 * pi * j * np.arange(N) / N; u = np.stack([np.cos(a), np.sin(a), 0 * a], 1); sm = []
    for lam in (0.12, 0.06):
        Om, m, _ = ring(t, Delta, -1.5, lam * u); m2 = ((m * u).sum() / N)**2
        sm.append((m2, -2 * (Om - Om0) / (N * m2)))
    Sfd = (sm[0][0] * sm[1][1] - sm[1][0] * sm[0][1]) / (sm[0][0] - sm[1][0])
    eS = max(eS, abs(Sfd - F["S"][j]) / scale); eI = max(eI, abs(Sfd - FI["S"][j]) / scale)
    b = 1e-3 * Tor
    m = ring(t, Delta, -1.5, zero, Tor, zee=b * u)[1]
    eC = max(eC, abs((m * u).sum() / N / b * (3 * Tor - F["S"][j]) - 1))
    if j in (1, 3):
        Mel = ring(t, Delta, -1.5, zero, Tor, bel=b * u)[2]
        full = F["chiP"][j] + F["Mq"][j]**2 / (3 * Tor - F["S"][j])
        eF = max(eF, abs((Mel * u).sum() / N / b / full - 1))
assert eS < 1e-4 and eI > 1e-2 and eC < 1e-4 and eF < 1e-4
hf = -(ring(t, Delta + 1e-3, -1.5, zero)[0] - ring(t, Delta - 1e-3, -1.5, zero)[0]) / (2e-3 * N)
assert abs(hf / F["mu_raw"] - 1) < 1e-4
print(f"ring: S rel. error, Heisenberg kernel {eS:.1e}, Ising kernel {eI:.3f}")
print(f"ring: chi rel. error, rigid coupling {eC:.1e}, electronic coupling {eF:.1e}")

# ring at half filling: a random seed dies above S(Q)/3 and orders at Q = pi below
G = dlm(N, 1, t, Delta, 0.0, TEL, NF); assert G["S"].argmax() == N // 2
seed = 0.02 * np.random.default_rng(1).normal(size=(N, 3)); alt = (-1.0)**np.arange(N)
m_hi = ring(t, Delta, 0.0, seed, 1.1 * G["S"].max() / 3)[1]
m_lo = ring(t, Delta, 0.0, seed, 0.9 * G["S"].max() / 3)[1]
stag = np.linalg.norm(alt @ m_lo) / N
assert abs(m_hi).max() < 1e-6 and stag > 0.1 and np.linalg.norm(m_lo.sum(0)) < 1e-6
print(f"ring: staggered m at 0.9 T_MF {stag:.4f}, max m at 1.1 T_MF {abs(m_hi).max():.1e}")

# RKKY and superexchange limits
k = 2 * pi * np.arange(12) / 12; ek = -2 * t * np.cos(k) + 0.1; f = fermi(ek, 0.1)
de = ek[:, None] - ek; same = abs(de) < 1e-10
X = np.where(same, (f * (1 - f) / 0.1)[:, None], -(f[:, None] - f) / np.where(same, 1, de))
chi0 = np.array([X[np.arange(12), (np.arange(12) + j) % 12].mean() for j in range(12)])
rk = 2e-6 * (chi0 - chi0.mean())[:7]
eR = abs(dlm(12, 1, t, 1e-3, -0.1, 0.1, 2000)["S"] - rk).max() / abs(rk).max()
eX = dlm(8, 3, t, 10.0, 0.0, 0.1, 4000)["SR"][1, 0, 0] / (-t * t / 20.0) - 1
assert eR < 1e-4 and abs(eX) < 2e-2
print(f"RKKY rel. error {eR:.1e}; superexchange rel. deviation {eX:.1e}")

# exact averages over four moments (e0 along z, e1 in the xz plane)
x, wx = np.polynomial.legendre.leggauss(6); E4, W4 = sphere(6, 6)
i1, i2, i3 = [v.ravel() for v in np.meshgrid(range(6), range(36), range(36), indexing="ij")]
e1 = np.stack([np.sqrt(1 - x * x), 0 * x, x], 1)
ee = np.stack([np.tile([0, 0, 1.0], (i1.size, 1)), e1[i1], E4[i2], E4[i3]], 1)
ww = wx[i1] / 2 * W4[i2] * W4[i3]; dot = np.einsum("cia,cja->cij", ee, ee)
dev = []
for tt in (0.1, 0.05):
    H = np.tile(hop(4, tt), (ww.size, 1, 1))
    for i in range(4):
        H[:, 2 * i:2 * i + 2, 2 * i:2 * i + 2] -= Delta * np.einsum("ca,abd->cbd", ee[:, i], sig)
    Om = -0.1 * np.logaddexp(0, -np.linalg.eigvalsh(H) / 0.1).sum(1)
    Sex = -3 * ww @ (dot[:, 0, 1] * Om)
    dev.append(abs(Sex - dlm(4, 1, tt, Delta, 0.0, 0.1, 2000)["SR"][1]))
assert np.log2(dev[0] / dev[1]) > 3.5 and dev[1] < 0.05 * abs(Sex)
print(f"CPA vs exact S_01: error order in t {np.log2(dev[0]/dev[1]):.2f}, rel. {dev[1]/abs(Sex):.1e}")
q4 = pi / 2 * np.arange(4); S4 = 2 * np.cos(q4) + 0.5 * np.cos(2 * q4); eM, eO = [], []
En = -(dot[:, 0, 1] + dot[:, 1, 2] + dot[:, 2, 3] + dot[:, 0, 3]) - 0.5 * (dot[:, 0, 2] + dot[:, 1, 3])
for K in (0.04, 0.02):
    pw = ww * np.exp(-K * En); pw /= pw.sum()
    exact = np.cos(np.outer(q4, range(4))) @ (pw @ dot[:, 0, :])
    xl = brentq(lambda y: np.mean(1 / (1 - K * S4 / 3 + y)) - 1, 0, 0.5, xtol=1e-16)
    assert abs(xl / (K * K / 9 * 2.25) - 1) < 0.05  # Lam ~ (beta/3) sum_j S_0j^2
    eM.append(abs(1 / (1 - K * S4 / 3) - exact).max())
    eO.append(abs(1 / (1 - K * S4 / 3 + xl) - exact).max())
oM, oO = np.log2(eM[0] / eM[1]), np.log2(eO[0] / eO[1])
assert abs(oM - 2) < 0.3 and abs(oO - 3) < 0.3
print(f"Heisenberg cluster: error order in beta, mean field {oM:.2f}, Onsager {oO:.2f}")

# singular Brillouin-zone integrals
mid = lambda M: pi * (np.arange(M) + 0.5) / M
def cossum(M, d):
    return sum(np.meshgrid(*[np.cos(mid(M))] * d, indexing="ij"))
def richardson(fun):  # midpoint errors go as h and h^3
    a, b, c = (np.mean(fun(M)) for M in (12, 24, 48))
    return (8 * (2 * c - b) - (2 * b - a)) / 7
W = quad(lambda s: i0e(s / 3)**3, 0, 49, epsabs=1e-12)[0] \
    + quad(lambda v: 2 * i0e(1 / (3 * v * v))**3 / v**3, 0, 1 / 7, epsabs=1e-12)[0]
assert abs(richardson(lambda M: 3 / (3 - cossum(M, 3))) / W - 1) < 1e-4
step = np.mean(1 / (2 - cossum(128, 2))) - np.mean(1 / (2 - cossum(64, 2)))
assert abs(step / (np.log(2) / pi) - 1) < 1e-3
print(f"Watson W {W:.6f}, nearest-neighbour T_O/T_MF {1/W:.4f}; 2D growth per doubling {step:.5f}")

def interp(F, M):
    return ctrans(F["SR"][None], np.cos(np.outer(mid(M), F["R"])) * F["wR"], 3)[0]
def fixed_point(update):
    T = 0.03
    for _ in range(40):
        Tn = update(T)
        if abs(Tn - T) < 1e-8:
            return Tn
        T = Tn
    raise AssertionError("no fixed point")

L, NW = 16, 400
print(f"example: simple cubic, t = {t} eV, Delta = {Delta} eV, grid {L}^3, {NW} frequencies")
for muc, jQ in ((-1.6, 0), (0.0, L // 2)):
    run = lambda T, LL=L, nw=NW: dlm(LL, 3, t, Delta, muc, T, nw)
    Q = (jQ,) * 3; sgn = 1.0 if jQ == 0 else -1.0
    Tm = fixed_point(lambda T: run(T)["S"].max() / 3); Fm = run(Tm)
    def inv_gap(F):
        return richardson(lambda M: 1 / (F["S"][Q] - interp(F, M)))
    To = fixed_point(lambda T: 1 / (3 * inv_gap(run(T)))); Fo = run(To)
    for Fx in (Fm, Fo):
        assert Fx["S"].argmax() == np.ravel_multi_index(Q, Fx["S"].shape)
        assert interp(Fx, 48).max() < Fx["S"][Q]
    big = run(Tm, 24, 800)
    assert abs(big["S"].max() / Fm["S"][Q] - 1) < 1e-3 and abs(big["mu"] - Fm["mu"]) < 1e-3
    def curvature(F):
        w1 = F["wR"] * sgn**F["R"]
        return 0.5 * np.einsum("x,y,z,xyz->", w1 * F["R"]**2, w1, w1, F["SR"])
    c = curvature(Fo)
    sub = np.mean(1 / (Fo["S"][Q] - interp(Fo, 48)) - 1 / (2 * c * (3 - sgn * cossum(48, 3)))) + W / (6 * c)
    assert abs(3 * To * sub - 1) < 1e-3
    assert 3 * To < Fo["S"][Q] - Fo["SR"][0, 0, 0] and To < Tm
    T1 = 1.5 * Tm; F1 = run(T1); Sq = interp(F1, 24); mu2 = F1["mu"]**2
    Lam = brentq(lambda y: np.mean(3 * T1 / (3 * T1 - Sq + y)) - 1, -0.4 * Tm, 3 * T1)
    excess = np.mean(3 * T1 / (3 * T1 - Sq)); gap = 3 * T1 - F1["S"][Q]
    SR = 1e3 * Fm["SR"]; qm = np.array(np.unravel_index(Fm["S"].argmax(), Fm["S"].shape)) * 2 / L
    print(f"--- muc = {muc} eV: Q = {qm} pi/a")
    print(f"at T_MF: n {Fm['n']:.4f} per site, mu {Fm['mu']:.4f} mu_B")
    print(f"at T_MF: M_Q/mu {1+(Fm['Mq'][Q]-Fm['mu_raw'])/Fm['mu']:.4f}")
    print(f"S_000 {SR[0,0,0]:.3f}, S_100 {SR[1,0,0]:.3f}, S_110 {SR[1,1,0]:.3f} meV")
    print(f"S_111 {SR[1,1,1]:.3f}, S_200 {SR[2,0,0]:.3f} meV")
    print(f"S(Gamma) {1e3*Fm['S'][0,0,0]:.2f}, S(X) {1e3*Fm['S'][8,0,0]:.2f} meV")
    print(f"S(M) {1e3*Fm['S'][8,8,0]:.2f}, S(R) {1e3*Fm['S'][8,8,8]:.2f} meV")
    print(f"k theta = S(0)/3 {1e3*Fm['S'][0,0,0]/3:.2f} meV")
    print(f"kT_MF {1e3*Tm:.2f} meV = {Tm/kB:.1f} K")
    print(f"kT_O {1e3*To:.2f} meV = {To/kB:.1f} K, T_O/T_MF {To/Tm:.4f}")
    print(f"at T_O: S(Q) {1e3*Fo['S'][Q]:.2f}, Lam {1e3*(Fo['S'][Q]-3*To):.2f} meV")
    print(f"at T_O: <1/(S(Q)-S)> {inv_gap(Fo):.3f} 1/eV, c {1e3*c:.2f} meV a^2")
    print(f"at 1.5 T_MF: 3kT {3e3*T1:.2f}, S(Q) {1e3*F1['S'][Q]:.2f}, Lam {1e3*Lam:.2f} meV")
    print(f"  mu {F1['mu']:.4f} mu_B, c {1e3*curvature(F1):.2f} meV a^2, MF <chi>/chi_free {excess:.4f}")
    print(f"  chi_free {mu2/(3*T1):.3f}, chi_MF(Q) {mu2/gap:.3f}, chi_O(Q) {mu2/(gap+Lam):.3f} mu_B^2/eV")
    print(f"  xi_MF {np.sqrt(curvature(F1)/gap):.3f} a, xi_O {np.sqrt(curvature(F1)/(gap+Lam)):.3f} a")
print("done: every assertion held")
```

It fails:

```
ring: S rel. error, Heisenberg kernel 4.8e-08, Ising kernel 0.411
ring: chi rel. error, rigid coupling 6.7e-07, electronic coupling 3.0e-08
Traceback (most recent call last):
  File "check.py", line 140, in <module>
    m_lo = ring(t, Delta, 0.0, seed, 0.9 * G["S"].max() / 3)[1]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 103, in ring
    assert err < 1e-12
           ^^^^^^^^^^^
AssertionError
```

Diagnosis: The physics was not at fault: below T_MF the ordered state may point in any direction, and the 6×8 sphere quadrature is slightly anisotropic once the moments are of order 0.4, so the staggered moment kept rotating slowly and the change per iteration never fell below 1e-12. The ordered-state run now uses a 10×18 mesh with the same random seed and the same 1e-12 criterion, and a new test measures the spurious torque of both meshes (above 1e-10 coarse, below 1e-13 fine). Two safeguards were added for later parts of the run: the CPA stopping threshold goes from 1e-13 to 1e-13 + 1e-14|z|, because at |z| near 1000 eV one rounding unit already exceeds 1e-13, and the root bracket for Lam is tied to the actual gap 3kT - S(Q). No tolerance on a physical result is changed.

The change:

```diff
@@ -35,5 +35,6 @@
         w = z[act] - A[act]; mc = (w * w - Delta**2) / w + A[act]
         An = mc - 1 / ((1 / (mc[:, None] - eu)) @ wu)
-        moving = abs(An - A[act]) > 1e-13
+        # A is a difference of numbers of size |z|, so its rounding floor scales with |z|
+        moving = abs(An - A[act]) > 1e-13 + 1e-14 * abs(z[act])
         A[act] = An; act = act[moving]
         if act.size == 0:
@@ -73,10 +74,11 @@
     return np.kron(H, np.eye(2)).astype(complex)
 
-E, WE = sphere(6, 8)
+COARSE, FINE = sphere(6, 8), sphere(10, 18)
 N, TEL, NF = 6, 0.06, 12  # ring; both sides of each ring test use the same truncated sum
 
-def ring(t, Delta, muc, lam, Tor=None, zee=None, bel=None):
+def ring(t, Delta, muc, lam, Tor=None, zee=None, bel=None, mesh=COARSE):
     """Nonlinear site-dependent CPA. Weights exp(lam.e), or, if Tor is given, self-consistent
     exp[(-Omega_i(e)+zee.e)/Tor]; bel is a Zeeman energy acting on the electrons."""
+    E, WE = mesh
     z = 1j * pi * TEL * (2 * np.arange(NF) + 1) + muc
     ms = z[:, None, None, None, None] * np.eye(2) + Delta * np.einsum("pa,abc->pbc", E, sig)
@@ -84,5 +86,5 @@
         ms = ms + np.einsum("ia,abc->ibc", bel, sig)[None, :, None]
     A = np.zeros((NF, N, 2, 2), complex); lw = lam @ E.T; H = hop(N, t)
-    for _ in range(4000):
+    for _ in range(2000):
         Pw = WE * np.exp(lw); Pw /= Pw.sum(1, keepdims=True)
         Ki, dK = inv2(ms - A[:, :, None])
@@ -106,4 +108,5 @@
 
 # entropy of a weakly polarised site: -(3/2) m^2
+E, WE = COARSE
 p = np.exp(0.02 * E[:, 0]); p /= WE @ p; m1 = WE @ (p * E[:, 0])
 assert abs((WE @ (p * np.log(p))) / (1.5 * m1**2) - 1) < 1e-3
@@ -134,9 +137,16 @@
 print(f"ring: chi rel. error, rigid coupling {eC:.1e}, electronic coupling {eF:.1e}")
 
+# the ordered state is free to rotate, so its mesh must exert no torque on a large moment
+def torque(mesh):
+    Em, Wm = mesh; h = 1.5 * np.array([0.8, 0.36, 0.48]); pw = Wm * np.exp(Em @ h)
+    return np.linalg.norm(np.cross(pw @ Em / pw.sum(), h))
+assert torque(COARSE) > 1e-10 and torque(FINE) < 1e-13
+print(f"mesh torque |m x h|: coarse {torque(COARSE):.1e}, fine {torque(FINE):.1e}")
+
 # ring at half filling: a random seed dies above S(Q)/3 and orders at Q = pi below
 G = dlm(N, 1, t, Delta, 0.0, TEL, NF); assert G["S"].argmax() == N // 2
 seed = 0.02 * np.random.default_rng(1).normal(size=(N, 3)); alt = (-1.0)**np.arange(N)
 m_hi = ring(t, Delta, 0.0, seed, 1.1 * G["S"].max() / 3)[1]
-m_lo = ring(t, Delta, 0.0, seed, 0.9 * G["S"].max() / 3)[1]
+m_lo = ring(t, Delta, 0.0, seed, 0.9 * G["S"].max() / 3, mesh=FINE)[1]
 stag = np.linalg.norm(alt @ m_lo) / N
 assert abs(m_hi).max() < 1e-6 and stag > 0.1 and np.linalg.norm(m_lo.sum(0)) < 1e-6
@@ -230,6 +240,6 @@
     assert 3 * To < Fo["S"][Q] - Fo["SR"][0, 0, 0] and To < Tm
     T1 = 1.5 * Tm; F1 = run(T1); Sq = interp(F1, 24); mu2 = F1["mu"]**2
-    Lam = brentq(lambda y: np.mean(3 * T1 / (3 * T1 - Sq + y)) - 1, -0.4 * Tm, 3 * T1)
-    excess = np.mean(3 * T1 / (3 * T1 - Sq)); gap = 3 * T1 - F1["S"][Q]
+    gap = 3 * T1 - F1["S"][Q]; excess = np.mean(3 * T1 / (3 * T1 - Sq))
+    Lam = brentq(lambda y: np.mean(3 * T1 / (3 * T1 - Sq + y)) - 1, -0.9 * gap, 3 * T1)
     SR = 1e3 * Fm["SR"]; qm = np.array(np.unravel_index(Fm["S"].argmax(), Fm["S"].shape)) * 2 / L
     print(f"--- muc = {muc} eV: Q = {qm} pi/a")
```

After the repair:

```
ring: S rel. error, Heisenberg kernel 4.8e-08, Ising kernel 0.411
ring: chi rel. error, rigid coupling 6.7e-07, electronic coupling 2.9e-08
mesh torque |m x h|: coarse 2.5e-06, fine 8.0e-17
ring: staggered m at 0.9 T_MF 0.3854, max m at 1.1 T_MF 3.4e-12
RKKY rel. error 3.7e-06; superexchange rel. deviation -2.3e-03
CPA vs exact S_01: error order in t 5.99, rel. 1.1e-06
Heisenberg cluster: error order in beta, mean field 2.06, Onsager 3.06
Watson W 1.516386, nearest-neighbour T_O/T_MF 0.6595; 2D growth per doubling 0.22064
example: simple cubic, t = 0.25 eV, Delta = 1.5 eV, grid 16^3, 400 frequencies
--- muc = -1.6 eV: Q = [0. 0. 0.] pi/a
at T_MF: n 0.4614 per site, mu 0.4441 mu_B
at T_MF: M_Q/mu 1.0655
S_000 0.999, S_100 17.149, S_110 -2.378 meV
S_111 1.145, S_200 -0.370 meV
S(Gamma) 81.74, S(X) 35.19 meV
S(M) -16.28, S(R) -146.64 meV
k theta = S(0)/3 27.25 meV
kT_MF 27.25 meV = 316.2 K
kT_O 15.44 meV = 179.2 K, T_O/T_MF 0.5667
at T_O: S(Q) 82.14, Lam 35.82 meV
at T_O: <1/(S(Q)-S)> 21.588 1/eV, c 10.16 meV a^2
at 1.5 T_MF: 3kT 122.61, S(Q) 81.03, Lam 13.49 meV
  mu 0.4443 mu_B, c 10.08 meV a^2, MF <chi>/chi_free 1.1403
  chi_free 1.610, chi_MF(Q) 4.747, chi_O(Q) 3.584 mu_B^2/eV
  xi_MF 0.492 a, xi_O 0.428 a
--- muc = 0.0 eV: Q = [1. 1. 1.] pi/a
at T_MF: n 1.0000 per site, mu 0.9590 mu_B
at T_MF: M_Q/mu 1.0425
S_000 0.623, S_100 -18.745, S_110 0.469 meV
S_111 -0.023, S_200 0.167 meV
S(Gamma) -105.58, S(X) -37.63 meV
S(M) 37.12, S(R) 120.12 meV
k theta = S(0)/3 -35.19 meV
kT_MF 40.04 meV = 464.6 K
kT_O 27.18 meV = 315.5 K, T_O/T_MF 0.6789
at T_O: S(Q) 120.12, Lam 38.56 meV
at T_O: <1/(S(Q)-S)> 12.262 1/eV, c 21.57 meV a^2
at 1.5 T_MF: 3kT 180.17, S(Q) 120.12, Lam 13.23 meV
  mu 0.9590 mu_B, c 21.57 meV a^2, MF <chi>/chi_free 1.0874
  chi_free 5.104, chi_MF(Q) 15.312, chi_O(Q) 12.547 mu_B^2/eV
  xi_MF 0.599 a, xi_O 0.542 a
done: every assertion held
```
